# Merging ion-depth moments from parallel workers without losing digits: verification in Python

```python
"""
Result under test: two disjoint tallies (n, m, S) of ion depths merge by
    n = na + nb,  d = mb - ma,  m = ma + d*nb/n,  S = Sa + Sb + d^2*na*nb/n
where n = count, m = mean depth, S = sum of squared deviations from the mean.
The raw-moment form S = Q - T^2/n (T = sum x, Q = sum x^2) amplifies relative
rounding errors by about r^2, with r = m/sigma and sigma = sqrt(S/n).
Depths are in nm; u is the unit roundoff of the arithmetic in use.
"""
from fractions import Fraction
import math
import random
import numpy as np
from scipy import constants

F32, F64 = np.float32, np.float64
U32, U64 = 2.0**-24, 2.0**-53


def merge(a, b, real):
    """Merge two tallies; real is the number type (Fraction, F32 or F64)."""
    na, ma, sa = a
    nb, mb, sb = b
    n = na + nb
    if n == 0:
        return a
    delta = mb - ma
    share_b = real(nb) / real(n)
    return (n, ma + delta * share_b,
            sa + sb + delta * delta * real(na) * share_b)


def stream(rows, real):
    """Add one ion at a time; a row may hold one ion for each of many workers."""
    zero = rows[0] * real(0)
    tally = (0, zero, zero)
    for row in rows:
        tally = merge(tally, (1, row, zero), real)
    return tally


def merge_all(tallies, real):
    total = tallies[0]
    for tally in tallies[1:]:
        total = merge(total, tally, real)
    return total


def exact_moments(values):
    """Exact mean, S (from its definition) and Q of the stored numbers."""
    values = np.asarray(values, dtype=F64)
    assert values.min() >= 1.0  # then every value is a multiple of 2^-52
    ints = [int(v) for v in (values * 2.0**52).tolist()]
    n, total = len(ints), sum(ints)
    s = Fraction(sum((n * i - total)**2 for i in ints), n * n * 2**104)
    q = Fraction(sum(i * i for i in ints), 2**104)
    return Fraction(total, n * 2**52), s, q


def rel(value, exact):
    return float(Fraction(float(value)) / exact - 1)


def rms(values):
    return float(np.sqrt(np.mean(np.square(values))))


def raw_sums(rows, real):
    """Sequential sums of x and x^2 down the first axis."""
    rows = rows.astype(real)
    return (np.cumsum(rows, axis=0, dtype=real)[-1],
            np.cumsum(rows * rows, axis=0, dtype=real)[-1])


def raw_s(total, squares, n, real):
    return squares - total * total / real(n)


# Exact merge in rational arithmetic, with empty and one-ion workers
random.seed(3)
groups = [[Fraction(random.randint(1, 9999), random.randint(1, 50))
           for _ in range(size)] for size in (0, 1, 7, 20, 3, 12)]


def definition(xs):
    if not xs:
        return 0, Fraction(0), Fraction(0)
    mean = sum(xs) / len(xs)
    return len(xs), mean, sum((x - mean)**2 for x in xs)


parts = [definition(g) for g in groups]
whole = definition([x for g in groups for x in g])
assert merge_all(parts, Fraction) == whole
assert merge_all(parts[::-1], Fraction) == whole
assert merge(merge_all(parts[:3], Fraction),
             merge_all(parts[3:], Fraction), Fraction) == whole
assert stream([x for g in groups for x in g], Fraction) == whole
assert sum(p[2] + p[0] * (p[1] - whole[1])**2 for p in parts) == whole[2]

# Effect of an error e in the difference of worker means
for trial in range(300):
    na, nb = random.randint(1, 50), random.randint(1, 50)
    sa, sb = Fraction(random.randint(0, 90)), Fraction(random.randint(0, 90))
    gap = Fraction(random.randint(1, 20))
    e = Fraction(random.randint(-30, 30), 10)
    if trial == 0:  # extremal case: equal counts, no spread inside workers
        na, nb, sa, sb, e = 5, 5, Fraction(0), Fraction(0), Fraction(1, 10)
    good = merge((na, Fraction(0), sa), (nb, gap, sb), Fraction)[2]
    bad = merge((na, Fraction(0), sa), (nb, gap + e, sb), Fraction)[2]
    sig = math.sqrt(good / (na + nb))
    limit = abs(float(e)) / sig + float(e)**2 / (4 * sig**2)
    change = abs(float(bad / good - 1))
    assert change <= limit * (1 + 1e-12)
    if trial == 0:
        assert abs(change / limit - 1) < 1e-12


def storage_bound(ratio, u):
    return 2 * u * math.sqrt(1 + ratio**2) + u**2 * (1 + ratio**2)


# Nearly extremal case of the bound, which assumes only |error| <= u*|x|:
# two depths pushed apart by the full u*|x|. Actual single-precision rounding
# near 31 is at most about half that large.
two = [Fraction(31), Fraction(33)]
pushed = [two[0] * (1 - Fraction(U32)), two[1] * (1 + Fraction(U32))]
reach = (float(definition(pushed)[2] / definition(two)[2] - 1)
         / storage_bound(32.0, U32))
assert 0.99 < reach <= 1.0

# Growth of the error with r in double precision
rng = np.random.default_rng(11)
ratios = [1e1, 1e3, 1e5, 1e7]
raw_scan, merged_scan = [], []
for ratio in ratios:
    data = ratio + rng.standard_normal((256, 40))
    exact_s = [exact_moments(data[:, j])[1] for j in range(40)]
    raw = raw_s(*raw_sums(data, F64), 256, F64)
    joined = merge_all([stream(data[i:i + 32], F64)
                        for i in range(0, 256, 32)], F64)[2]
    raw_scan.append(rms([rel(v, s) for v, s in zip(raw, exact_s)]))
    merged_scan.append(rms([rel(v, s) for v, s in zip(joined, exact_s)]))
slope_raw = np.polyfit(np.log(ratios), np.log(raw_scan), 1)[0]
slope_merged = np.polyfit(np.log(ratios), np.log(merged_scan), 1)[0]
assert abs(slope_raw - 2) < 0.15
assert slope_merged < 1.1
assert all(err < 8 * U64 * (1 + q) for err, q in zip(merged_scan, ratios))

# Worked example: reflected gamma depth profile, rough MeV-proton regime
MEAN, STRAGGLE, SHAPE = 16000.0, 500.0, 4.0
WORKERS, IONS = 64, 16000
N = WORKERS * IONS
seeds = np.random.SeedSequence(7).spawn(WORKERS)
gammas = np.column_stack([np.random.default_rng(s).gamma(SHAPE, size=IONS)
                          for s in seeds])
depth64 = MEAN + STRAGGLE * (SHAPE - gammas) / math.sqrt(SHAPE)
depth = depth64.astype(F32)
serial = depth.T.ravel()

mean_ex, s_ex, q_ex = exact_moments(serial)
sigma = math.sqrt(s_ex / N)
r = float(mean_ex) / sigma
s_before = exact_moments(depth64.T.ravel())[1]
storage_change = abs(float(s_ex / s_before - 1))
r_before = float(mean_ex) / math.sqrt(s_before / N)
assert storage_change <= storage_bound(r_before, U32) * (1 + 1e-6)

# Single precision, one long stream
t_one, q_one = raw_sums(serial, F32)
s_raw_one = raw_s(t_one, q_one, N, F32)
err_raw_one = rel(s_raw_one, s_ex)
eps_t, eps_q = rel(t_one, mean_ex * N), rel(q_one, q_ex)
predicted = (1 + r**2) * eps_q - r**2 * (2 * eps_t + eps_t**2)
assert abs(err_raw_one - predicted) < 3 * U32 * (1 + r**2)
_, m_cen_one, s_cen_one = stream(list(serial), F32)
err_cen_one = rel(s_cen_one, s_ex)
assert abs(err_cen_one) < abs(err_raw_one)

# Single precision, separate workers and then a merge
worker_s = [exact_moments(depth[:, k])[1] for k in range(WORKERS)]
t_w, q_w = raw_sums(depth, F32)
raw_w = rms([rel(v, s) for v, s in
             zip(raw_s(t_w, q_w, IONS, F32), worker_s)])
_, m_w, s_w = stream(depth, F32)
assert s_w.dtype == F32 and m_w.dtype == F32
cen_w = rms([rel(v, s) for v, s in zip(s_w, worker_s)])
SHIFT = 15000.0
t_c, q_c = raw_sums(depth - F32(SHIFT), F32)
shift_w = rms([rel(v, s) for v, s in
               zip(raw_s(t_c, q_c, IONS, F32), worker_s)])
assert raw_w > 10 * cen_w and raw_w > 10 * shift_w

s_raw_merged = raw_s(np.cumsum(t_w, dtype=F32)[-1],
                     np.cumsum(q_w, dtype=F32)[-1], N, F32)
_, m_merged, s_merged = merge_all(
    [(IONS, m_w[k], s_w[k]) for k in range(WORKERS)], F32)
err_raw_merged, err_merged = rel(s_raw_merged, s_ex), rel(s_merged, s_ex)
assert abs(err_merged) < 1e-4

# Double-precision arithmetic on the same stored depths
err_raw64 = rel(raw_s(*raw_sums(serial, F64), N, F64), s_ex)
_, m64, s64 = stream(depth.astype(F64), F64)
err_merged64 = rel(merge_all([(IONS, m64[k], s64[k])
                              for k in range(WORKERS)], F64)[2], s_ex)
assert abs(err_raw64) < 1e-8 and abs(err_merged64) < 1e-11

# Statistical error, tested against the scatter between workers
z = (depth64 - float(mean_ex)) / sigma
skewness, kurtosis = float(np.mean(z**3)), float(np.mean(z**4))
scatter = np.std([float(s) for s in worker_s], ddof=1) / np.mean(
    [float(s) for s in worker_s])
expected_scatter = math.sqrt((kurtosis - 1) / IONS)
assert abs(scatter / expected_scatter - 1) < 0.35
sampling = math.sqrt((kurtosis - 1) / N)

# Rough sizes of neglected effects. A range power of 1.7 is somewhat high for
# this depth: near 1 MeV it is about 1.5, which gives a range spread of about
# 24 nm from the beam and 0.6 nm of added straggling.
ENERGY_SPREAD, RANGE_POWER, TILT = 1e-3, 1.7, 7.0
beam_nm = RANGE_POWER * ENERGY_SPREAD * MEAN
beam_extra = math.hypot(sigma, beam_nm) - sigma
tilt_shift = MEAN * (1 - math.cos(math.radians(TILT)))
ANNEAL_K, ANNEAL_S, D0, BARRIER = 673.0, 1800.0, 1e-2, 0.5
kt_ev = constants.k * ANNEAL_K / constants.e
d_free = D0 * math.exp(-BARRIER / kt_ev)
d_equal = (sigma * 1e-7)**2 / (2 * ANNEAL_S)


def straggling(s):
    return f"{math.sqrt(float(s) / N):.4f}" if s >= 0 else "not real"


print(f"model mean depth, straggling: {MEAN:.0f}, {STRAGGLE:.0f} nm")
print(f"gamma shape: {SHAPE:.0f}; workers: {WORKERS}; ions each: {IONS}")
print(f"total ions: {N}")
print(f"unit roundoff single, double: {U32:.3e}, {U64:.3e}")
print(f"exact sample mean: {float(mean_ex):.4f} nm")
print(f"exact sample straggling: {sigma:.4f} nm = {sigma/1000:.4f} um")
print(f"exact sample variance S/n: {float(s_ex)/N:.2f} nm^2")
print(f"r = mean/straggling: {r:.3f}; r^2: {r*r:.1f}")
print(f"digits lost, 2 log10 r: {2*math.log10(r):.2f}")
print(f"sample skewness, kurtosis: {skewness:.3f}, {kurtosis:.3f}")
print(f"storage rounding, relative change of S: {storage_change:.2e}")
print(f"storage rounding, bound: {storage_bound(r_before, U32):.2e}")
print(f"two-depth case, fraction of bound reached: {reach:.5f}")
print("-- single precision, one stream --")
print(f"relative error of T: {eps_t:.3e}; of Q: {eps_q:.3e}")
print(f"raw S, relative error observed: {err_raw_one:.5f}")
print(f"raw S, relative error predicted: {predicted:.5f}")
print(f"raw variance S/n: {float(s_raw_one)/N:.2f} nm^2")
print(f"raw straggling: {straggling(s_raw_one)} nm")
print(f"centred S, relative error: {err_cen_one:.3e}")
print(f"centred straggling: {straggling(s_cen_one)} nm")
print(f"centred mean error: {float(m_cen_one)-float(mean_ex):.4f} nm")
print("-- single precision, 64 workers --")
print(f"rms relative error of worker S, raw: {raw_w:.3e}")
print(f"rms relative error of worker S, centred: {cen_w:.3e}")
print(f"same, raw after shift by {SHIFT:.0f} nm: {shift_w:.3e}")
print(f"merged raw S, relative error: {err_raw_merged:.3e}")
print(f"merged raw straggling: {straggling(s_raw_merged)} nm")
print(f"merged centred S, relative error: {err_merged:.3e}")
print(f"merged centred straggling: {straggling(s_merged)} nm")
print(f"merged mean error: {float(m_merged)-float(mean_ex):.4f} nm")
print("-- double precision, same depths --")
print(f"raw S (one stream), relative error: {err_raw64:.2e}")
print(f"merged centred S, relative error: {err_merged64:.2e}")
print("-- double-precision scan, rms relative error of S --")
for ratio, a, b in zip(ratios, raw_scan, merged_scan):
    print(f"r = {ratio:.0e}: raw {a:.2e}, merged {b:.2e}")
print(f"log-log slope: raw {slope_raw:.3f}, merged {slope_merged:.3f}")
print("-- sampling error --")
print(f"worker variance scatter, seen: {scatter:.4f}")
print(f"worker variance scatter, formula: {expected_scatter:.4f}")
print(f"relative standard error of total variance: {sampling:.5f}")
print(f"standard error of straggling: {sigma*sampling/2:.3f} nm")
print(f"standard error of mean: {sigma/math.sqrt(N):.3f} nm")
print("-- neglected effects, rough inputs --")
print(f"energy spread: {ENERGY_SPREAD:.1e}; range power: {RANGE_POWER}")
print(f"range spread from beam: {beam_nm:.1f} nm")
print(f"straggling added by beam: {beam_extra:.2f} nm")
print(f"mean shift at {TILT:.0f} degree tilt: {tilt_shift:.0f} nm")
print(f"anneal: {ANNEAL_K:.0f} K, {ANNEAL_S:.0f} s")
print(f"free H: D0 {D0:.0e} cm2/s, barrier {BARRIER} eV")
print(f"free H diffusivity: {d_free:.1e} cm2/s")
print(f"diffusivity that equals straggling: {d_equal:.1e} cm2/s")
print(f"ratio of the two diffusivities: {d_free/d_equal:.1e}")
print("done: every assertion held")
```

It prints:

```
model mean depth, straggling: 16000, 500 nm
gamma shape: 4; workers: 64; ions each: 16000
total ions: 1024000
unit roundoff single, double: 5.960e-08, 1.110e-16
exact sample mean: 16000.1684 nm
exact sample straggling: 499.6217 nm = 0.4996 um
exact sample variance S/n: 249621.89 nm^2
r = mean/straggling: 32.025; r^2: 1025.6
digits lost, 2 log10 r: 3.01
sample skewness, kurtosis: -0.995, 4.462
storage rounding, relative change of S: 4.32e-09
storage rounding, bound: 3.82e-06
two-depth case, fraction of bound reached: 0.99951
-- single precision, one stream --
relative error of T: 1.782e-04; of Q: -3.955e-05
raw S, relative error observed: -0.40607
raw S, relative error predicted: -0.40607
raw variance S/n: 148258.82 nm^2
raw straggling: 385.0439 nm
centred S, relative error: -4.567e-04
centred straggling: 499.5076 nm
centred mean error: -0.5990 nm
-- single precision, 64 workers --
rms relative error of worker S, raw: 3.897e-03
rms relative error of worker S, centred: 2.225e-06
same, raw after shift by 15000 nm: 1.524e-05
merged raw S, relative error: 1.004e-03
merged raw straggling: 499.8724 nm
merged centred S, relative error: -1.474e-06
merged centred straggling: 499.6214 nm
merged mean error: 0.0025 nm
-- double precision, same depths --
raw S (one stream), relative error: 2.51e-10
merged centred S, relative error: -6.87e-16
-- double-precision scan, rms relative error of S --
r = 1e+01: raw 9.76e-14, merged 2.55e-16
r = 1e+03: raw 1.03e-09, merged 2.14e-14
r = 1e+05: raw 9.16e-06, merged 1.81e-12
r = 1e+07: raw 9.20e-02, merged 2.85e-10
log-log slope: raw 1.994, merged 1.004
-- sampling error --
worker variance scatter, seen: 0.0139
worker variance scatter, formula: 0.0147
relative standard error of total variance: 0.00184
standard error of straggling: 0.459 nm
standard error of mean: 0.494 nm
-- neglected effects, rough inputs --
energy spread: 1.0e-03; range power: 1.7
range spread from beam: 27.2 nm
straggling added by beam: 0.74 nm
mean shift at 7 degree tilt: 119 nm
anneal: 673 K, 1800 s
free H: D0 1e-02 cm2/s, barrier 0.5 eV
free H diffusivity: 1.8e-06 cm2/s
diffusivity that equals straggling: 6.9e-13 cm2/s
ratio of the two diffusivities: 2.6e+06
done: every assertion held
```
